# Why contact resistance times full metal area overestimates contact resistivity: a numerical check

```python
# Result under test: for a contact of length L and width W on a thin sheet,
#   R_c * W * L = rho_c * F,   F = lam * coth(lam),   lam = L / L_T,
# where R_c is the contact resistance seen at the front edge, rho_c the specific
# contact resistivity, R_s the sheet resistance under the metal and
# L_T = sqrt(rho_c / R_s) the transfer length.
# The independent road is a resistor ladder solved from Kirchhoff's laws.
# All internal quantities are in SI units.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import solveh_banded
from scipy.optimize import brentq

q, hbar, h_planck = const.e, const.hbar, const.h
nm = 1e-9
cm2 = 1e-4


def overestimate(lam):
    return lam / np.tanh(lam)


def ladder(length, sheet, rho, width, cells=4000):
    """Inject 1 A at the front; return front, mean, end voltage and currents."""
    step = length / cells
    g_interface = step * width / rho
    g_sheet = width / (sheet * step)
    bands = np.zeros((2, cells))
    bands[0, 1:] = -g_sheet
    bands[1, :] = g_interface + 2 * g_sheet
    bands[1, 0] = bands[1, -1] = g_interface + g_sheet
    source = np.zeros(cells)
    source[0] = 1.0
    volts = solveh_banded(bands, source)
    front = volts[0] + sheet * step / (2 * width)
    return front, volts.mean(), volts[-1], volts * g_interface


def extract_rho(resistance, length, sheet, width):
    """Contact resistivity from R_c when the sheet resistance is known."""
    target = resistance * width / (sheet * length)
    lam = brentq(lambda x: 1 / (x * np.tanh(x)) - target, 1e-3, 1e3)
    return sheet * length**2 / lam**2


# Rough typical parameters of a gated monolayer MoS2 device
density = 1e13 / cm2
mobility = 30 * cm2
rho_c = 5e-7 * cm2
width = 1000 * nm
main_length = 1000 * nm
temperature = 300.0
sheet = 1 / (q * density * mobility)
transfer = np.sqrt(rho_c / sheet)
lam_main = main_length / transfer

print(f"sheet density {density*cm2:.1e} cm^-2")
print(f"mobility {mobility/cm2:.0f} cm2/Vs")
print(f"true contact resistivity {rho_c/cm2:.2e} ohm cm2")
print(f"contact width {width/nm:.0f} nm")
print(f"temperature {temperature:.0f} K")
print(f"sheet resistance {sheet:.0f} ohm per square")
print(f"transfer length {transfer/nm:.2f} nm")

# The overestimate against the ladder, for short to long contacts
print("universal: L/L_T, F from formula, F from ladder")
for lam in (0.1, 0.5, 1.0, 2.0, 3.0, 5.0, 10.0):
    length = lam * transfer
    front, mean, _, _ = ladder(length, sheet, rho_c, width)
    f_ladder = front * width * length / rho_c
    assert abs(f_ladder / overestimate(lam) - 1) < 3e-5
    assert abs(front / mean / overestimate(lam) - 1) < 3e-5
    print(f"  {lam:.1f}  {overestimate(lam):.4f}  {f_ladder:.4f}")

# The ladder must converge to the formula with second order in the cell size
errors = []
for cells in (50, 100):
    front = ladder(2 * transfer, sheet, rho_c, width, cells)[0]
    errors.append(front * width * 2 * transfer / rho_c - overestimate(2.0))
assert abs(errors[0] / errors[1] - 4) < 0.1

# Bounds on the overestimate
scan = np.linspace(0.01, 15, 3000)
f_scan = overestimate(scan)
assert np.all(f_scan > np.maximum(1, scan))
assert np.all(f_scan < np.minimum(1 + scan, 1 + scan**2 / 3))
assert np.all(np.diff(f_scan) > 0)
assert np.all(np.diff(f_scan / scan**2) < 0)
lam_ten = brentq(lambda x: overestimate(x) - 1.1, 0.01, 2)
print(f"10% error at L/L_T = {lam_ten:.3f}, L = {lam_ten*transfer/nm:.1f} nm")

print("device: L (nm), L/L_T, R_c (ohm), R_c*W*L (ohm cm2), F")
for length_nm in (20, 50, 100, 200, 500, 1000, 2000):
    length = length_nm * nm
    lam = length / transfer
    r_formula = rho_c / (width * transfer * np.tanh(lam))
    r_ladder = ladder(length, sheet, rho_c, width)[0]
    assert abs(r_ladder / r_formula - 1) < 3e-5
    product = r_ladder * width * length
    print(f"  {length_nm}  {lam:.3f}  {r_ladder:.1f}"
          f"  {product/cm2:.3e}  {product/rho_c:.3f}")

# Current crowding near the front edge of the main contact
r_main, mean_main, _, currents = ladder(main_length, sheet, rho_c, width)
edges = np.linspace(0, main_length, len(currents) + 1)
collected = np.concatenate(([0], np.cumsum(currents)))
for multiple in (1, 3):
    share = np.interp(multiple * transfer, edges, collected)
    expected = 1 - np.sinh(lam_main - multiple) / np.sinh(lam_main)
    assert abs(share - expected) < 1e-4
    print(f"current collected within {multiple} L_T: {100*share:.1f} %")

# Cause: the same contact on a sheet 10000 times more conductive
front_low = ladder(main_length, sheet / 1e4, rho_c, width)[0]
f_low = front_low * width * main_length / rho_c
assert abs(f_low - (1 + (lam_main / 100)**2 / 3)) < 1e-4
print(f"F of main contact with sheet resistance/10000: {f_low:.4f}")

# Extraction with known sheet resistance
print("extracted resistivity with known sheet resistance:")
for length_nm in (20, 100, 1000):
    length = length_nm * nm
    resistance = ladder(length, sheet, rho_c, width)[0]
    found = extract_rho(resistance, length, sheet, width)
    assert abs(found / rho_c - 1) < 1e-4
    print(f"  L = {length_nm} nm: {found/cm2:.4e} ohm cm2")
long_limit = (r_main * width)**2 / sheet
assert abs(long_limit / rho_c - 1) < 1e-4
print(f"long-contact formula, L = 1000 nm: {long_limit/cm2:.4e} ohm cm2")

# Extraction from front and end resistance, sheet resistance not used
short = 100 * nm
r_front, _, r_end, _ = ladder(short, sheet, rho_c, width)
lam_end = np.arccosh(r_front / r_end)
rho_end = r_front * width * short / overestimate(lam_end)
assert abs(lam_end / (short / transfer) - 1) < 1e-4
assert abs(rho_end / rho_c - 1) < 1e-4
print(f"L = 100 nm: front {r_front:.1f} ohm, end {r_end:.1f} ohm")
print(f"  gives L/L_T = {lam_end:.3f}, rho_c = {rho_end/cm2:.4e} ohm cm2")
end_main = rho_c / (width * transfer * np.sinh(lam_main))
print(f"end resistance for L = 1000 nm: {end_main:.1e} ohm")

# Neglected effect: metal changes the sheet resistance underneath
print("sheet under metal/channel, F, extracted/true rho_c (channel value used):")
for factor in (0.5, 2.0):
    front = ladder(main_length, factor * sheet, rho_c, width)[0]
    f_changed = front * width * main_length / rho_c
    wrong = extract_rho(front, main_length, sheet, width) / rho_c
    assert abs(wrong / factor - 1) < 1e-4
    print(f"  {factor:.1f}  {f_changed:.2f}  {wrong:.3f}")

# Neglected effect: nonlinear interface, J = (V_T/rho_c) sinh(V/V_T).
# Reduced voltage v = V/V_T and current i obey v' = i, i' = sinh(v),
# with distance measured in L_T from the far end, where i = 0.
v_thermal = const.k * temperature / q
print(f"thermal voltage {1e3*v_thermal:.2f} mV")
for current in (10e-6, 100e-6):
    linear = current * r_main
    actual = 2 * v_thermal * np.arcsinh(linear / (2 * v_thermal))
    v_end = 8 * np.tanh(actual / v_thermal / 4) * np.exp(-lam_main)
    run = solve_ivp(lambda s, y: [y[1], np.sinh(y[0])], (0, lam_main),
                    [v_end, 0.0], method="DOP853", rtol=1e-10, atol=1e-19)
    assert run.success
    v_front, i_front = run.y[:, -1]
    assert abs(v_front / (2 * np.arcsinh(i_front / 2)) - 1) < 1e-6
    assert abs(v_front * v_thermal / actual - 1) < 1e-3
    print(f"at {current*1e6:.0f} uA: front voltage linear {1e3*linear:.2f} mV,"
          f" sinh law {1e3*actual:.2f} mV, ratio {actual/linear:.3f}")

# Other neglected effects at the lower current
current = 10e-6
v_front = current * r_main
print(f"mean interface voltage at 10 uA: {1e3*current*mean_main:.3f} mV")
metal_sheet = 3e-8 / (50 * nm)   # rough film resistivity over thickness
metal_r = metal_sheet * main_length / width
print(f"metal end-to-end resistance (50 nm film): {metal_r:.2f} ohm")
edge_strip = 0.65 * nm           # rough layer thickness as extra edge area
edge_drop = 1 - 1 / (1 + edge_strip / transfer)
print(f"R_c reduction by 0.65 nm edge strip: {100*edge_drop:.1f} %")
valleys, mass = 2, 0.5 * const.m_e   # rough effective mass
k_fermi = np.sqrt(4 * np.pi * density / (2 * valleys))
modes = valleys * k_fermi * width / np.pi
ballistic = h_planck / (2 * q**2 * modes) / 2
print(f"zero-temperature ballistic limit per contact: {ballistic:.1f} ohm")
path = hbar * k_fermi * mobility / q
print(f"mean free path {path/nm:.2f} nm, times k_F: {path*k_fermi:.2f}")
fermi_ratio = (hbar * k_fermi)**2 / (2 * mass) / (const.k * temperature)
print(f"zero-temperature Fermi energy/kT: {fermi_ratio:.2f}")
oxide, permittivity = 10 * nm, 3.9 * const.epsilon_0
density_change = v_front * permittivity / (oxide * q * density)
print(f"density change from gate-oxide capacitance alone (10 nm SiO2, larger coupling to contact metal left out): {100*density_change:.2f} %")
print(f"gate-oxide field: {q*density/permittivity/1e8:.2f} MV/cm")
print(f"lateral field at front: {sheet*current/width/1e8:.5f} MV/cm")
heat = v_front**2 / rho_c + sheet * (current / width)**2
warming = heat * (oxide / 1.4 + 1e-7)   # rough oxide and interface values
print(f"self-heating at front edge: {warming:.2f} K")

print("done: every assertion held")
```

Output:

```
sheet density 1.0e+13 cm^-2
mobility 30 cm2/Vs
true contact resistivity 5.00e-07 ohm cm2
contact width 1000 nm
temperature 300 K
sheet resistance 20805 ohm per square
transfer length 49.02 nm
universal: L/L_T, F from formula, F from ladder
  0.1  1.0033  1.0033
  0.5  1.0820  1.0820
  1.0  1.3130  1.3130
  2.0  2.0746  2.0746
  3.0  3.0149  3.0149
  5.0  5.0005  5.0005
  10.0  10.0000  10.0000
10% error at L/L_T = 0.553, L = 27.1 nm
device: L (nm), L/L_T, R_c (ohm), R_c*W*L (ohm cm2), F
  20  0.408  2637.2  5.274e-07  1.055
  50  1.020  1324.9  6.624e-07  1.325
  100  2.040  1055.0  1.055e-06  2.110
  200  4.080  1020.5  2.041e-06  4.082
  500  10.199  1019.9  5.100e-06  10.199
  1000  20.399  1019.9  1.020e-05  20.399
  2000  40.797  1019.9  2.040e-05  40.798
current collected within 1 L_T: 63.2 %
current collected within 3 L_T: 95.0 %
F of main contact with sheet resistance/10000: 1.0138
extracted resistivity with known sheet resistance:
  L = 20 nm: 5.0000e-07 ohm cm2
  L = 100 nm: 5.0000e-07 ohm cm2
  L = 1000 nm: 5.0000e-07 ohm cm2
long-contact formula, L = 1000 nm: 5.0000e-07 ohm cm2
L = 100 nm: front 1055.0 ohm, end 269.8 ohm
  gives L/L_T = 2.040, rho_c = 5.0000e-07 ohm cm2
end resistance for L = 1000 nm: 2.8e-06 ohm
sheet under metal/channel, F, extracted/true rho_c (channel value used):
  0.5  14.42  0.500
  2.0  28.85  2.000
thermal voltage 25.85 mV
at 10 uA: front voltage linear 10.20 mV, sinh law 10.13 mV, ratio 0.994
at 100 uA: front voltage linear 101.99 mV, sinh law 74.01 mV, ratio 0.726
mean interface voltage at 10 uA: 0.500 mV
metal end-to-end resistance (50 nm film): 0.60 ohm
R_c reduction by 0.65 nm edge strip: 1.3 %
zero-temperature ballistic limit per contact: 18.1 ohm
mean free path 1.11 nm, times k_F: 0.62
zero-temperature Fermi energy/kT: 0.93
density change from gate-oxide capacitance alone (10 nm SiO2, larger coupling to contact metal left out): 0.22 %
gate-oxide field: 4.64 MV/cm
lateral field at front: 0.00208 MV/cm
self-heating at front edge: 0.45 K
done: every assertion held
```
